# Fang-Howard form factor and screening at 2k_F in a GaAs heterojunction: verification in Python

```python
"""
Result under test: for the Fang-Howard density rho(z) = (b^3/2) z^2 exp(-b z), z > 0,
and equal permittivities, the Coulomb form factor is
    F(q) = (8 + 9x + 3x^2) / (8 (1+x)^3),   x = q/b,
and the static T = 0 dielectric function for q <= 2 kF is 1 + qTF F(q)/q.
Symbols: b variational parameter, n sheet density, n_depl depletion density,
kF Fermi wavevector, qTF two-dimensional screening wavevector, kappa relative
permittivity.  Internal units: nm and meV.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, dblquad, trapezoid, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar

# ---------- inputs (rough typical GaAs/AlGaAs values) ----------
mass, kappa, kappa_barrier = 0.067, 12.9, 12.0
n_main, n_depl = 3.0e-3, 0.5e-3          # nm^-2 (1e-3 nm^-2 = 1e11 cm^-2)
barrier_height = 230.0                   # meV
spacer = 20.0                            # nm, remote charge to interface

hbar2_m = sc.hbar**2 / (mass * sc.m_e) / sc.e * 1e21      # meV nm^2
coulomb = sc.e / sc.epsilon_0 * 1e12                      # e^2/eps0, meV nm
k_boltz = sc.k / sc.e * 1e3                               # meV/K
q_tf = coulomb / (2 * np.pi * kappa * hbar2_m)            # 1/nm
dos = 1 / (np.pi * hbar2_m)                               # 1/(meV nm^2)


def form_factor(x):
    return (8 + 9 * x + 3 * x**2) / (8 * (1 + x)**3)


def fang_howard_b(n):
    return (12 * coulomb / (kappa * hbar2_m) * (n_depl + 11 * n / 32))**(1 / 3)


def fermi(n):
    k = np.sqrt(2 * np.pi * n)
    return k, hbar2_m * k**2 / 2


# ---------- form factor and autocorrelation against quadrature ----------
def rho_unit(t):
    return 0.5 * t**2 * np.exp(-t)


for x in (0.1, 0.97, 4.0):
    direct = 2 * dblquad(lambda s, t: rho_unit(s) * rho_unit(t) * np.exp(-x * (t - s)),
                         0, 45, 0, lambda t: t)[0]
    assert abs(direct - form_factor(x)) < 1e-6
for u in (0.0, 0.7, 3.0):
    overlap = quad(lambda t: rho_unit(t) * rho_unit(t + u), 0, 45)[0]
    assert abs(overlap - np.exp(-u) * (3 + 3 * u + u * u) / 16) < 1e-8
mean_sep = 2 * dblquad(lambda s, t: rho_unit(s) * rho_unit(t) * (t - s),
                       0, 45, 0, lambda t: t)[0]
assert abs(mean_sep - 15 / 8) < 1e-6
# small-x and large-x limits of the closed form
assert abs((1 - form_factor(1e-5)) / 1e-5 - mean_sep) < 1e-3
assert abs(1e5 * form_factor(1e5) - 2 * quad(lambda t: rho_unit(t)**2, 0, 45)[0]) < 1e-4

# ---------- variational parameter against direct minimization ----------
z_var = np.linspace(0, 120, 6001)


def energy_per_electron(b, n):
    psi = np.sqrt(b**3 / 2) * z_var * np.exp(-b * z_var / 2)
    rho = psi**2
    kinetic = hbar2_m / 2 * trapezoid(np.gradient(psi, z_var, edge_order=2)**2, z_var)
    beyond = 1 - cumulative_trapezoid(rho, z_var, initial=0)
    mean_min = trapezoid(beyond**2, z_var)       # average of min(z, z')
    return kinetic + coulomb / kappa * (n_depl * trapezoid(z_var * rho, z_var)
                                        + n * mean_min / 2)


b = fang_howard_b(n_main)
best = minimize_scalar(lambda v: energy_per_electron(v, n_main), bounds=(0.15, 0.6),
                       method="bounded", options={"xatol": 1e-8})
assert abs(best.x / b - 1) < 1e-3
energy_formula = hbar2_m * b**2 / 8 + coulomb / kappa * (3 * n_depl + 33 * n_main / 32) / b
assert abs(best.fun / energy_formula - 1) < 1e-3

# ---------- static polarizability at T = 0 (in units of density of states) ----------


def lindhard(q):
    """Principal-value integral over the Fermi disc; q in units of kF."""
    if q < 2:
        val = quad(lambda k: np.sqrt(1 - k * k), -1, 1, weight="cauchy", wvar=-q / 2)[0]
    else:
        val = quad(lambda k: np.sqrt(max(1 - k * k, 0)) / (k + q / 2), -1, 1, limit=200)[0]
    return 2 / np.pi * val / q


for q in (0.6, 1.0, 1.6, 2.0):
    assert abs(lindhard(q) - 1) < 1e-4
assert abs(lindhard(3.0) - (1 - np.sqrt(1 - 4 / 9))) < 1e-5

# ---------- main numbers ----------
k_f, e_f = fermi(n_main)
q2 = 2 * k_f
x2 = q2 / b
F2 = form_factor(x2)
s = q_tf / q2
eps_thin, eps_thick = 1 + s, 1 + s * F2
P2 = (1 + x2)**-3

# ---------- finite-difference Poisson equation with induced charge ----------
h = 0.1
z = -60 + h * np.arange(1401)
rho_z = np.where(z > 0, b**3 / 2 * z**2 * np.exp(-b * np.clip(z, 0, None)), 0.0)


def poisson_matrix(kap_left, kap_right):
    mid = np.concatenate(([z[0] - h / 2], z + h / 2))
    kap = np.where(mid < 0, kap_left, kap_right)
    diag = (kap[1:] + kap[:-1]) * (1 / h**2 + q2**2 / 2)
    return np.diag(diag) - np.diag(kap[1:-1], 1) / h**2 - np.diag(kap[1:-1], -1) / h**2


A = poisson_matrix(kappa, kappa)
own = h * rho_z @ np.linalg.solve(A, coulomb * rho_z)
assert abs(own / (coulomb * F2 / (2 * kappa * q2)) - 1) < 1e-3
refl = (kappa - kappa_barrier) / (kappa + kappa_barrier)
# a strong contrast makes the image term large enough for a real test
refl_test = (kappa - 3.9) / (kappa + 3.9)
own_image = h * rho_z @ np.linalg.solve(poisson_matrix(3.9, kappa), coulomb * rho_z)
assert abs(own_image / (coulomb * (F2 + refl_test * P2**2) / (2 * kappa * q2)) - 1) < 1e-3
sheet = np.zeros_like(z)
sheet[np.argmin(abs(z + spacer))] = 1 / h
bare = h * rho_z @ np.linalg.solve(A, coulomb * sheet)
assert abs(bare / (coulomb * np.exp(-q2 * spacer) * P2 / (2 * kappa * q2)) - 1) < 2e-3
A_screened = A + coulomb * dos * h * np.outer(rho_z, rho_z)
screened = h * rho_z @ np.linalg.solve(A_screened, coulomb * sheet)
assert abs(bare / screened / eps_thick - 1) < 1e-3

# ---------- self-consistent Hartree solution ----------


def hartree(n, wall=None):
    """Lowest two states; wall=None is a hard wall at z=0, else a finite barrier."""
    left = 0.0 if wall is None else -10.0
    g = np.linspace(left, 80.0, int(round((80.0 - left) / 0.1)) + 1)
    step = g[1] - g[0]
    offset = np.zeros_like(g)
    if wall is not None:
        offset[g < -1e-6] = wall
        offset[abs(g) < 1e-6] = wall / 2
    bb = fang_howard_b(n)
    rho = np.where(g > 0, bb**3 / 2 * g**2 * np.exp(-bb * np.clip(g, 0, None)), 0.0)
    for _ in range(400):
        beyond = 1 - cumulative_trapezoid(rho, g, initial=0)
        v_self = coulomb / kappa * n * cumulative_trapezoid(beyond, g, initial=0)
        v_self -= np.interp(0.0, g, v_self)
        v = offset + coulomb / kappa * n_depl * g + v_self
        diag = hbar2_m / step**2 + v[1:-1]
        off = np.full(len(diag) - 1, -hbar2_m / (2 * step**2))
        en, vec = eigh_tridiagonal(diag, off, select="i", select_range=(0, 1))
        psi = np.zeros((2, len(g)))
        psi[:, 1:-1] = vec.T / np.sqrt(step)
        change = np.max(abs(psi[0]**2 - rho))
        rho = 0.6 * rho + 0.4 * psi[0]**2
        if change < 1e-9:
            break
    assert change < 1e-9
    total = en[0] - 0.5 * trapezoid(v_self * psi[0]**2, g)
    return g, psi, en[1] - en[0], total


def grid_coulomb(g, r1, r2, q):
    step = g[1] - g[0]
    return step**2 * r1 @ np.exp(-q * abs(g[:, None] - g[None, :])) @ r2


g, psi, gap, e_hartree = hartree(n_main)
assert e_hartree < energy_formula < 1.10 * e_hartree     # variational bound
assert gap > e_f                                         # one occupied subband
F_hartree = grid_coulomb(g, psi[0]**2, psi[0]**2, q2)
gb, psib, gap_b, _ = hartree(n_main, barrier_height)
F_barrier = grid_coulomb(gb, psib[0]**2, psib[0]**2, q2)
leak = trapezoid(np.where(gb <= 1e-6, psib[0]**2, 0), gb)

# ---------- virtual transitions to the second subband ----------
a_gap = gap + 4 * e_f
chi01 = (a_gap - np.sqrt(a_gap**2 - 16 * e_f**2)) / (4 * e_f)
chi01_direct = 2 / np.pi * e_f * dblquad(
    lambda k, th: k / (gap + 4 * e_f * (1 + k * np.cos(th))), 0, 2 * np.pi, 0, 1)[0]
assert abs(chi01 / chi01_direct - 1) < 1e-5
pair = [psi[0]**2, psi[0] * psi[1]]
M = np.array([[grid_coulomb(g, r1, r2, q2) for r2 in pair] for r1 in pair])
U = np.array([trapezoid(r * np.exp(-q2 * g), g) for r in pair])
phi = np.linalg.solve(np.eye(2) + s * M @ np.diag([1.0, chi01]), U)
eps_two, eps_one = U[0] / phi[0], 1 + s * M[0, 0]

# ---------- thermal smearing of the polarizability at q = 2 kF ----------


def thermal_pol(temp):
    kt = k_boltz * temp
    mu = e_f + kt * np.log1p(-np.exp(-e_f / kt))
    value = quad(lambda t: 1 / (1 + np.exp((e_f * (1 - t * t) - mu) / kt)), 0, 1)[0]

    def smeared(e):          # T = 0 result for Fermi energy e, thermally averaged
        zero_t = 1.0 if e >= e_f else 1 - np.sqrt(1 - e / e_f)
        return zero_t / (4 * kt * np.cosh((e - mu) / (2 * kt))**2)
    check = quad(smeared, 0, e_f, limit=300)[0] + quad(smeared, e_f, e_f + 40 * kt, limit=300)[0]
    assert abs(check - value) < 1e-5
    return value


pol_4, pol_77 = thermal_pol(4.2), thermal_pol(77.0)

# ---------- Hubbard local-field estimate of exchange ----------
q_x = np.sqrt(q2**2 + k_f**2)
hub_thin = 1 + q_tf * (1 / q2 - 1 / (2 * q_x))
hub_thick = 1 + q_tf * (F2 / q2 - form_factor(q_x / b) / (2 * q_x))

# ---------- output ----------
print(f"effective mass {mass} m0; kappa GaAs {kappa}; kappa barrier {kappa_barrier}")
print(f"sheet density {n_main*1e14:.2e} cm^-2; depletion density {n_depl*1e14:.2e} cm^-2")
print(f"effective Bohr radius 2/qTF = {2/q_tf:.2f} nm")
print(f"r_s = {q_tf/2/np.sqrt(np.pi*n_main):.3f}")
print(f"b = {b:.4f} nm^-1 (direct minimization {best.x:.4f} nm^-1)")
print(f"mean depth 3/b = {3/b:.2f} nm; mean separation 15/(8b) = {15/8/b:.2f} nm")
print(f"kF = {k_f:.4f} nm^-1; 2kF = {q2:.4f} nm^-1; E_F = {e_f:.2f} meV")
print(f"qTF = {q_tf:.4f} nm^-1; s = qTF/2kF = {s:.4f}")
print(f"x = 2kF/b = {x2:.4f}; F(2kF) = {F2:.4f}")
print(f"linear form 1-15x/8 = {1-15*x2/8:.3f}; large-x form 3/(8x) = {3/8/x2:.3f}")
print(f"epsilon(2kF): thin {eps_thin:.4f}; thick {eps_thick:.4f}")
print(f"epsilon from Poisson solution with induced charge = {bare/screened:.4f}")
print(f"fall of epsilon-1 = {100*(1-F2):.1f} %; fall of epsilon = {100*(1-eps_thick/eps_thin):.1f} %")
print(f"screened potential, fixed bare element: times {eps_thin/eps_thick:.3f}")
print(f"backscattering probability, fixed bare element: times {(eps_thin/eps_thick)**2:.3f}")
print(f"remote-charge factor P(2kF) = {P2:.4f}")
print(f"remote screened potential, thick/thin sheet at interface = {P2*eps_thin/eps_thick:.3f}")
print(f"remote screened potential, thick/thin sheet at mean depth = {P2*np.exp(3*x2)*eps_thin/eps_thick:.3f}")
print("density series: n (cm^-2), b (nm^-1), x, F, eps thin, eps thick, fall of eps (%), E_F, gap (meV)")
for n in (1.0e-3, 3.0e-3, 5.0e-3):
    kn, en_f = fermi(n)
    bn = fang_howard_b(n)
    fn = form_factor(2 * kn / bn)
    thin, thick = 1 + q_tf / (2 * kn), 1 + q_tf * fn / (2 * kn)
    gap_n = hartree(n)[2]
    print(f"  {n*1e14:.1e} {bn:.4f} {2*kn/bn:.3f} {fn:.4f} {thin:.3f} {thick:.3f} "
          f"{100*(1-thick/thin):.1f} {en_f:.2f} {gap_n:.2f}")
print("neglected effects at the main density:")
print(f"energy per electron without in-plane kinetic energy: Fang-Howard {energy_formula:.2f} meV; Hartree {e_hartree:.2f} meV")
print(f"Hartree, hard wall: F = {F_hartree:.4f}; epsilon = {1+s*F_hartree:.4f}")
print(f"Hartree, {barrier_height:.0f} meV barrier: F = {F_barrier:.4f}; epsilon = {1+s*F_barrier:.4f}")
print(f"probability in barrier plus half a grid step, GaAs mass throughout = {100*leak:.2f} %; subband gap there = {gap_b:.2f} meV")
print(f"image term: epsilon thin (sheet at interface) {1+s*(1+refl):.4f}; thick {1+s*(F2+refl*P2**2):.4f}")
print(f"polarizability at 2kF / T=0 value: 4.2 K {pol_4:.4f}; 77 K {pol_77:.4f}")
print(f"epsilon thick: 4.2 K {1+s*F2*pol_4:.4f}; 77 K {1+s*F2*pol_77:.4f}")
print(f"epsilon thin: 4.2 K {1+s*pol_4:.4f}; 77 K {1+s*pol_77:.4f}")
print(f"thermal energy: 4.2 K {k_boltz*4.2:.3f} meV; 77 K {k_boltz*77:.3f} meV")
print(f"intersubband polarizability / density of states = {chi01:.4f}")
print(f"remote charge, Hartree states: epsilon one subband {eps_one:.4f}; two {eps_two:.4f}")
print(f"Hubbard exchange estimate, external potential / effective potential on an electron: thin {hub_thin:.4f}; thick {hub_thick:.4f}")
print(f"fall of this potential ratio from thin to thick = {100*(1-hub_thick/hub_thin):.1f} %")
print("OK")
```

Printed output:

```
effective mass 0.067 m0; kappa GaAs 12.9; kappa barrier 12.0
sheet density 3.00e+11 cm^-2; depletion density 5.00e+10 cm^-2
effective Bohr radius 2/qTF = 10.19 nm
r_s = 1.011
b = 0.2830 nm^-1 (direct minimization 0.2830 nm^-1)
mean depth 3/b = 10.60 nm; mean separation 15/(8b) = 6.63 nm
kF = 0.1373 nm^-1; 2kF = 0.2746 nm^-1; E_F = 10.72 meV
qTF = 0.1963 nm^-1; s = qTF/2kF = 0.7149
x = 2kF/b = 0.9703; F(2kF) = 0.3196
linear form 1-15x/8 = -0.819; large-x form 3/(8x) = 0.386
epsilon(2kF): thin 1.7149; thick 1.2285
epsilon from Poisson solution with induced charge = 1.2285
fall of epsilon-1 = 68.0 %; fall of epsilon = 28.4 %
screened potential, fixed bare element: times 1.396
backscattering probability, fixed bare element: times 1.949
remote-charge factor P(2kF) = 0.1307
remote screened potential, thick/thin sheet at interface = 0.183
remote screened potential, thick/thin sheet at mean depth = 3.353
density series: n (cm^-2), b (nm^-1), x, F, eps thin, eps thick, fall of eps (%), E_F, gap (meV)
  1.0e+11 0.2320 0.683 0.4075 2.238 1.505 32.8 3.57 13.61
  3.0e+11 0.2830 0.970 0.3196 1.715 1.228 28.4 10.72 16.78
  5.0e+11 0.3202 1.107 0.2892 1.554 1.160 25.3 17.86 19.31
neglected effects at the main density:
energy per electron without in-plane kinetic energy: Fang-Howard 34.16 meV; Hartree 33.33 meV
Hartree, hard wall: F = 0.3619; epsilon = 1.2587
Hartree, 230 meV barrier: F = 0.3598; epsilon = 1.2572
probability in barrier plus half a grid step, GaAs mass throughout = 1.14 %; subband gap there = 16.74 meV
image term: epsilon thin (sheet at interface) 1.7407; thick 1.2289
polarizability at 2kF / T=0 value: 4.2 K 0.9015; 77 K 0.5732
epsilon thick: 4.2 K 1.2060; 77 K 1.1310
epsilon thin: 4.2 K 1.6445; 77 K 1.4098
thermal energy: 4.2 K 0.362 meV; 77 K 6.635 meV
intersubband polarizability / density of states = 0.4239
remote charge, Hartree states: epsilon one subband 1.2587; two 1.2709
Hubbard exchange estimate, external potential / effective potential on an electron: thin 1.3952; thick 1.1346
fall of this potential ratio from thin to thick = 18.7 %
OK
```
